The third-order Douglas–Kroll–Hess term and the role of W₂

## First half: transformation through third order

An electron of mass m moves in a static scalar potential V. Its Dirac Hamiltonian is

H = βmc² + cα·p + V. (1)

The Dirac matrices obey β² = 1, α_iα_j + α_jα_i = 2δ_ij and α_iβ = −βα_i. The potential multiplies the 4×4 unit matrix. It therefore commutes with β and with each α_i, but not with p.

An operator is called even if it commutes with β and odd if it anticommutes with β. In 2×2 block form, even operators are block-diagonal and odd operators are block-off-diagonal. A product of two even or two odd operators is even, and a mixed product is odd. Commutators follow the same rule.

The aim is a Hamiltonian for the upper, electronic block alone, built order by order in V. To count orders, V is replaced by λV, and the term of order n is the coefficient of λⁿ. At the end λ = 1. The relations below are identities between power series in λ. For finite matrices the series converge at small λ; for an unbounded potential their convergence is a separate question, which is not examined here.

### (a) The free-particle transformation

Let ε_p = √(m²c⁴ + c²p²), and define

A = √[(ε_p + mc²)/(2ε_p)],  R = cα·p/(ε_p + mc²),  U₀ = A(1 + βR). (2)

Show that U₀ is unitary and that it makes the free Hamiltonian even. Then find the even and odd parts of the transformed potential.

**Solution.** The operators A and ε_p depend on p² alone, so they commute with R and β. The operator R is odd and Hermitian. Hence (βR)† = Rβ = −βR, and

(βR)² = βRβR = −R².

Since (α·p)² = p² and c²p² = (ε_p − mc²)(ε_p + mc²),

R² = c²p²/(ε_p + mc²)² = (ε_p − mc²)/(ε_p + mc²).

It follows that 1 + R² = 2ε_p/(ε_p + mc²) = 1/A², and therefore

U₀U₀† = A(1 + βR)(1 − βR)A = A²(1 + R²) = 1.

The factors commute, so U₀†U₀ = 1 as well.

Write the free Hamiltonian as h = βmc² + (ε_p + mc²)R. It anticommutes with βR, for two reasons:

βRβ + ββR = −R + R = 0,
βRR + RβR = βR² − βR² = 0.

Thus h(1 − βR) = (1 + βR)h, and

U₀hU₀† = A²(1 + βR)²h = A²(1 − R² + 2βR)h.

Now 1 − R² = 2mc²/(ε_p + mc²). Multiplication by A² gives

A²(1 − R² + 2βR) = [mc² + (ε_p + mc²)βR]/ε_p = (mc² + cβα·p)/ε_p = βh/ε_p.

Because h² = ε_p², the result is

U₀hU₀† = βh²/ε_p = βε_p ≡ E₀. (3)

For the potential, multiply out:

(1 + βR)V(1 − βR) = V + βRV − VβR − βRVβR.

Here VβR = βVR, since V commutes with β. In the last term, βRVβR = βRβVR = −RVR. The sum is V + RVR + β(RV − VR). With the factors A restored,

U₀VU₀† = E₁ + O₁,
E₁ = A(V + RVR)A,  O₁ = βA[R,V]A. (4)

E₁ is even because it contains R twice or not at all; O₁ is odd because it contains R once. Both are linear in V and Hermitian. For O₁ this follows from [R,V]† = −[R,V] and from the sign produced when β is moved through the odd commutator.

The Hamiltonian to be decoupled is

H₁ = E₀ + λE₁ + λO₁. (5)

The odd term vanishes for a constant potential, which commutes with R. A varying potential couples the positive- and negative-energy free-particle states. Subtracting the rest energy mc² adds only a multiple of the unit matrix, which no unitary transformation changes.

### (b) The first generator

The next transformation is U₁ = exp(λW₁), with W₁ odd and anti-Hermitian, and the convention is H → U₁HU₁†. Choose W₁ so that the first-order odd term disappears.

**Solution.** To first order in λ,

U₁H₁U₁† = E₀ + λ(E₁ + O₁ + [W₁,E₀]) + …

Since W₁ is odd and E₀ is even, the commutator is odd. The odd first-order term vanishes if

[W₁,E₀] = −O₁. (6)

Write the upper-right blocks of O₁ and W₁ as o and w. Hermiticity of O₁ and anti-Hermiticity of W₁ fix the lower-left blocks as o† and −w†. With E₀ = diag(ε_p, −ε_p), the upper-right block of equation (6) is

w(−ε_p) − ε_p w = −o,  or  ε_p w + wε_p = o.

In a basis of eigenfunctions of p², with energies ε_i, this reads

w_ij = o_ij/(ε_i + ε_j). (7)

The lower-left block of the commutator is

(−w†)ε_p − (−ε_p)(−w†) = −(w†ε_p + ε_p w†) = −o†,

so the same w satisfies both blocks.

The denominator is at least 2mc², because each energy is at least mc². It is the gap between a positive free-particle energy ε_i and a negative one −ε_j. No small denominator occurs, even if two positive energies coincide. Equation (7) also shows that the odd generator is unique.

If the transformation were written exp(−λW₁), the solution would be −W₁. Any expression with two factors W₁ has the same form in both conventions.

### (c) Sorting the transformed Hamiltonian

Expand H₂ = U₁H₁U₁† through third order. Identify its even and odd parts, and remove E₀ from every correction by means of equation (6).

**Solution.** For a fixed operator X, define F(t) = exp(tW₁)X exp(−tW₁). Differentiation gives

dF/dt = W₁F − FW₁ = [W₁,F].

Each further derivative adds another commutator. The Taylor series about t = 0, evaluated at t = λ, is therefore

exp(λW₁)X exp(−λW₁)
= X + λ[W₁,X] + (λ²/2)[W₁,[W₁,X]] + (λ³/6)[W₁,[W₁,[W₁,X]]] + … (8)

Now put X = H₁. The terms E₁ and O₁ already carry one power of λ, while E₀ carries none. A third-order term thus contains E₀ with three commutators, or E₁ or O₁ with two.

At first order,

E₁ + O₁ + [W₁,E₀] = E₁.

At second order,

[W₁,E₁] + [W₁,O₁] + ½[W₁,[W₁,E₀]].

Equation (6) turns the last term into −½[W₁,O₁]. The sum separates by parity into

E₂ = ½[W₁,O₁],  O₂ = [W₁,E₁]. (9)

At third order,

½[W₁,[W₁,E₁]] + ½[W₁,[W₁,O₁]] + ⅙[W₁,[W₁,[W₁,E₀]]].

The innermost commutator of the last term is −O₁, so that term equals −⅙[W₁,[W₁,O₁]]. The two contributions from O₁ add with the coefficient ½ − ⅙ = ⅓.

Parity now decides which term belongs to which part. Two commutators with an odd operator preserve the parity of the innermost operator. Consequently

E₃ = ½[W₁,[W₁,E₁]], (10)
O₃ = ⅓[W₁,[W₁,O₁]]. (11)

Equation (10) is the third-order term of this scheme, which is called the Douglas–Kroll–Hess (DKH) transformation. Its factor ½ is the coefficient of the second nested commutator in equation (8). No part of it is cancelled by E₀, because the third-order term that contains E₀ is odd. This differs from E₂, where a coefficient 1 from O₁ and −½ from E₀ combine to ½.

Written without commutators,

E₃ = ½(W₁²E₁ − 2W₁E₁W₁ + E₁W₁²). (12)

The commutator of an anti-Hermitian and a Hermitian operator is Hermitian:

[W,X]† = XW† − W†X = −XW + WX = [W,X].

Applied twice, this shows that E₃ is Hermitian.

### (d) The effect of a second generator

The Hamiltonian H₂ still contains the odd term λ²O₂. A second transformation U₂ = exp(λ²W₂), with W₂ odd and anti-Hermitian, can remove it. Determine whether U₂ alters the even Hamiltonian through third order, first for an arbitrary W₂ and then for the one that removes O₂.

**Solution.** Equation (8), with λW₁ replaced by λ²W₂, gives

H₃ = H₂ + λ²[W₂,H₂] + (λ⁴/2)[W₂,[W₂,H₂]] + … (13)

The double commutator starts at fourth order. Through third order, the changes are

second order: [W₂,E₀],
third order: [W₂,E₁].

Both are odd, since W₂ is odd and E₀ and E₁ are even. A third-order even change would require the commutator of W₂ with a first-order odd operator. After U₁ there is none. Therefore E₁, E₂ and E₃ are independent of W₂, whatever odd second-order generator is chosen.

The choice that removes O₂ is

[W₂,E₀] = −O₂. (14)

It is solved by equation (7), with the upper-right block of O₂ in place of o. This W₂ changes the odd terms and prepares the next order, but it does not enter equation (10).

Later generators leave E₃ alone too. A generator of order k ≥ 3 can produce an even term only through an odd partner or through a repeated commutator. The remaining odd partners have order two or higher, so the first kind starts no earlier than fifth order. The second kind starts no earlier than order 2k.

The condition on W₁ is essential. Suppose that W₁ is replaced by (1 + δ)W₁. The first-order odd term is then

O₁ + (1 + δ)[W₁,E₀] = −δO₁.

A subsequent W₂ changes the third-order even term by −δ[W₂,O₁]. Independence of W₂ has been lost because the first-order decoupling is incomplete.

This was tested on a Dirac model with six momenta and a random Hermitian potential, in units m = c = 1. A random odd W₂ with largest singular value 1 changed the third-order even coefficient by a matrix of Frobenius norm 7.5×10⁻¹⁶, which is rounding error. With W₁ multiplied by 1.1, the same W₂ produced a change of norm 0.10.

The statement that no W₂ is required concerns the third-order even Hamiltonian. It does not mean that H₂ is decoupled through second order, since O₂ remains until equation (14) is used. Nor does it apply to transformed states: U₂ mixes the upper and lower components of a state at second order.

Other operators need the same care. If X is an operator of order zero in V, its transformation by U₂ starts with X + λ²[W₂,X]. For odd X the second term is even and can contribute to an electronic matrix element at second order. An energy Hamiltonian correct through third order therefore does not remove W₂ from the calculation of every property.

## Second half: energies, parametrization and a heavy ion

The first half gave H₁ = E₀ + λ(E₁ + O₁), where E₀ = βε_p and ε_p is the free-particle energy. E₁ and O₁ are the even and odd parts of the transformed potential, and λ counts orders in V. The odd anti-Hermitian W₁ satisfies [W₁,E₀] = −O₁. After exp(λW₁), the even corrections are E₁, E₂ = ½[W₁,O₁] and E₃ = ½[W₁,[W₁,E₁]], and the first remaining odd term is O₂ = [W₁,E₁]. An odd generator W₂ with [W₂,E₀] = −O₂ removes O₂ without changing E₃. The upper-right blocks of O₁ and W₁ are o and w. The factors of the free-particle transformation are A = √[(ε_p + mc²)/(2ε_p)] and R = cα·p/(ε_p + mc²).

### (e) The order at which W₂ enters

Find the fourth-order even term. Then determine the order of the energy error made when the electronic Hamiltonian is cut off after E₃ and W₂ is never calculated.

**Solution.** The first transformation gives two even terms at fourth order: E₀ with four commutators and O₁ with three. Their sum is

(1/24)[W₁,[W₁,[W₁,[W₁,E₀]]]] + ⅙[W₁,[W₁,[W₁,O₁]]].

The innermost commutator in the first term is −O₁. The coefficients combine to ⅙ − 1/24 = ⅛. The fourth-order term with E₁ and three commutators is odd.

The second transformation adds the even terms

[W₂,O₂] + ½[W₂,[W₂,E₀]] = [W₂,O₂] − ½[W₂,O₂] = ½[W₂,O₂].

The other fourth-order term, [W₂,E₂], is odd. Thus

E₄ = ⅛[W₁,[W₁,[W₁,O₁]]] + ½[W₂,[W₁,E₁]]. (15)

This is the first even term that contains W₂.

For the energy error, take finite matrices and small λ. Imagine that U₂ has been applied. The even Hamiltonian through third order is the one already known, and the remaining odd part starts at λ³. A further odd generator of order λ³ can remove that odd part. Its effect on the even blocks starts at order λ⁶, because it needs a second factor of order λ³.

The first neglected even term is therefore λ⁴E₄. Adding a Hermitian matrix of norm η moves each ordered eigenvalue of a Hermitian matrix by at most η. The energy error is consequently of order λ⁴. The unitary matrix U₂ serves in this argument to establish the error; it need not be constructed to obtain the third-order energies.

In the six-momentum model, the coupling was halved from 0.02 to 0.01. The error against the full Dirac eigenvalues fell with exponent 2.954 when the Hamiltonian ended at E₂. With E₃ included the exponent was 4.001. The expected leading exponents are 3 and 4.

### (f) Other forms of the first unitary matrix

Instead of an exponential, let U₁ be a real power series in W = λW₁, beginning with 1 + W and unitary for every anti-Hermitian W of sufficiently small norm. At what order does the even Hamiltonian first depend on the chosen series?

**Solution.** The coefficients are real and W† = −W, so U₁(W)† = U₁(−W). Unitarity gives U₁(W)U₁(−W) = 1. Let g(W) be the logarithm of the series. All factors are functions of the same W and commute, hence g(W) + g(−W) = 0. The function g is odd:

g(W) = W + κW³ + …

The unitary matrix can therefore be factorized as

U₁ = exp(κλ³W₁³ + …)exp(λW₁). (16)

The additional generator is odd and anti-Hermitian and starts at third order. It acts on H₂, whose first odd term is λ²O₂. Its first even contribution is thus

λ⁵κ[W₁³,O₂]. (17)

The repeated commutator of the additional generator with E₀ starts only at sixth order. E₃ is therefore independent of the parametrization.

The same holds for E₄ after the second transformation. The additional generator leaves O₂ unchanged, and with it W₂. It does change the third-order odd term, by κ[W₁³,E₀], but the commutator of that change with W₂ has fifth order.

Two examples show the size of κ. For the Cayley form,

U₁ = (1 + W/2)(1 − W/2)⁻¹,
g = ln(1 + W/2) − ln(1 − W/2) = W + W³/12 + …,

so κ = 1/12. For the square-root form U₁ = W + √(1 + W²), the derivative of ln[x + √(1 + x²)] is

1/√(1 + x²) = 1 − x²/2 + …

Integration gives g = W − W³/6 + …, so κ = −1/6. The exponential has κ = 0.

In the model, the fifth-order even changes after U₁ had norms 1.69×10⁻⁴ for the Cayley form and 3.39×10⁻⁴ for the square-root form. Their ratio is 2.0, in agreement with |−1/6|/(1/12) = 2.

A changed fifth-order matrix need not mean a changed fifth-order energy. After U₂, the complete fifth-order even change is

κ[W₁³,O₂] + κ[W₂,[W₁³,E₀]].

With O₂ = −[W₂,E₀], the Jacobi identity turns this into

κ[[W₂,W₁³],E₀]. (18)

The inner commutator is even and anti-Hermitian. To fifth order, expression (18) is therefore the effect of a unitary rotation inside the two diagonal blocks. It changes the matrix representation but leaves the eigenvalues unchanged through that order. A Hamiltonian cut off after fifth order still gives energies that depend on the parametrization from sixth order on; for the ion of part (h) at λ = 1, the exponential and Cayley forms differ by about 0.002 hartree.

### (g) The electronic block and its meaning

Let E₁ = diag(a,b). Find the upper-left block of E₃. Interpret it with one upper and one lower level, and examine the limit of weak relativity.

**Solution.** The upper-right block of [W₁,E₁] is

x = wb − aw.

The lower-left block is −w†a + bw† = x†. Taking the second commutator gives the upper-left block

wx† − x(−w†) = wx† + xw†
= w(bw† − w†a) + (wb − aw)w†
= 2wbw† − ww†a − aww†.

Half of this is the electronic third-order term:

E₃⁺ = wbw† − ½(ww†a + aww†). (19)

In the standard two-spinor representation, R has the off-diagonal block r = cσ·p/(ε_p + mc²). Equation (4) then gives

a = b = A(V + rVr)A,  o = A[r,V]A.

The block o is anti-Hermitian, and by equation (7) so is w. Substituting w† = −w and b = a in equation (19) yields

E₃⁺ = ½(w²a − 2waw + aw²) = ½[w,[w,a]]. (20)

For two levels with real a, b and o, the transformed Dirac matrix has diagonal elements ε + λa and −ε + λb, and off-diagonal element λo. With D = ε + λ(a − b)/2, its upper eigenvalue is

λ(a + b)/2 + √(D² + λ²o²)
= ε + λa + λ²o²/[2ε + λ(a − b)] + O(λ⁴).

Expanding the denominator gives

λ²o²/(2ε) − λ³o²(a − b)/(4ε²).

Since w = o/(2ε), the third-order part is

w²(b − a). (21)

This agrees with equation (19). The second-order term uses the free energy gap 2ε. The third-order term corrects that gap for the different first-order potentials of the two levels. It is negative when b < a, that is, when the lower level feels the deeper potential. In a larger system, the terms wbw† and −½(ww†a + aww†) of equation (19) take the place of w²b and −w²a.

For a smooth potential and momenta small compared with mc, the leading forms are

r ≈ σ·p/(2mc),  o ≈ −iħσ·∇V/(2mc),
w ≈ o/(2mc²) = −iħσ·∇V/(4m²c³).

The leading part of a is V. It commutes with the leading w, because both are functions of position and V carries no spin matrix. The first surviving part of [w,a] is smaller by c⁻² and has order c⁻⁵. The outer commutator adds another factor c⁻³. Thus E₃⁺ is at most of order c⁻⁸ in this limit.

For comparison, the electronic block of E₂ is ½(wo† + ow†). Its leading value is −o²/(2mc²) = ħ²(∇V)²/(8m³c⁴). The expansion in 1/c is not valid near a point nucleus, where the momenta are not small. The DKH expressions retain the full functions of p and do not use it.

### (h) The 1s level of one-electron tantalum

Evaluate the series for a tantalum nucleus with one electron, Z = 73. Treat the nucleus as a fixed point charge and compare each order with the Dirac energy in the same basis.

**Solution.** Hartree atomic units are used, with m = 1 and c = 137.035999, and the rest energy is subtracted. The upper basis consists of 34 s Gaussians. Their exponents double from 100 to 8.59×10¹¹ bohr⁻².

Linear combinations φ_k are chosen to diagonalize p², with eigenvalues p_k². The lower functions are χ_k = σ·pφ_k/p_k, which are orthonormal and satisfy kinetic balance. Let V and Π be the potential matrices in the upper and lower bases. The Dirac matrix has the rows

(V, cp) and (cp, Π − 2c²).

In this basis R is represented by the diagonal matrix R_k = cp_k/(ε_k + c²) in the off-diagonal blocks. The two potential blocks now differ, and the free-particle transformation gives

a = A(V + RΠR)A,  b = A(Π + RVR)A,  o = A(RΠ − VR)A.

This is why the general block formula (19) is used here.

The closed Dirac–Coulomb formula is

E = c²[√(1 − Z²/c²) − 1] = −2886.3133 hartree.

The basis gives the same value to the printed four decimals. The nonrelativistic energy is −Z²/2 = −2664.5000 hartree. DKHn denotes the lowest eigenvalue of the upper block of E₀ + E₁ + … + E_n at λ = 1, with the rest energy subtracted. The calculated energies, in hartree, are:

- DKH1: −2984.08, error −97.77
- DKH2: −2881.02, error +5.29
- DKH3: −2886.85, error −0.54
- DKH4: −2886.07, error +0.24

Each error is relative to the Dirac eigenvalue in this basis. The third-order term reduces the magnitude of the error from 0.18% to 0.019% of the Dirac energy. It lowers the level by 5.83 hartree, or 158.65 eV.

The two parts of equation (19) can be evaluated in the DKH2 ground state ψ:

⟨wbw†⟩ = −25.302 hartree,
−½⟨ww†a + aww†⟩ = +19.487 hartree.

Their sum is

⟨E₃⟩ = −25.302 + 19.487 = −5.815 hartree.

Sampling the actually transformed ion matrix at complex values of λ gives the same third-order coefficient, −5.8154 hartree. The full DKH3 shift is −5.830 hartree. It is about 0.015 hartree lower than the expectation value because the ground state readjusts when E₃ is added to the matrix.

The two-level interpretation also has a numerical counterpart. The weight ⟨ww†⟩ is 0.001113. The mean of b in the state w†ψ is −22732 hartree, and the corresponding weighted mean of a is −17507 hartree. Hence

0.001113 × (−22732 + 17507) ≈ −5.82 hartree.

The weighted mean of a is ⟨ww†a⟩/⟨ww†⟩, not an ordinary expectation value of a in ψ. The mean of b is the more negative of the two numbers, and this gives the third-order shift its negative sign. The comparison is between averages over different states. It does not mean that the lower block carries a deeper potential, since a and b are the same operator in the two-spinor representation of part (g).

Fourth order shows what happens when W₂ is omitted too late in the series. With only the W₁ part of equation (15), the energy is −2887.64 hartree and the error is −1.33 hartree. This is worse than DKH3. The W₂ part raises the energy by 1.57 hartree and brings the error to +0.24 hartree. A Hamiltonian described as fourth order must contain both parts, whereas the DKH3 result needs no W₂.

Here λ = 1 and the nuclear charge is large, so the small-λ error estimate of part (e) does not by itself guarantee these improvements. They are results for this ion and basis. The Dirac reference omits nuclear size, recoil and quantum-electrodynamic shifts, so its decimals measure the decoupling error and not the accuracy of a prediction for the real ion. The nuclear-size shift alone raises this level by roughly one hartree, more than the DKH3 or DKH4 error. The numerical check evaluates both the model and the ion.

Computed results

```
MODEL (units m = c = 1, potential norm 1)
norm of W1 (largest singular value): 0.1529
change of E3 by an arbitrary W2 (norm): 7.5e-16
same change when W1 is scaled by 1.1 (norm): 0.1007
order of energy error, E0+E1+E2: 2.954
order of energy error, E0+E1+E2+E3: 4.001
fifth-order even change, Cayley form (norm): 1.69e-04
fifth-order even change, square root form (norm): 3.39e-04
ONE-ELECTRON TANTALUM ION, 1s (energies in hartree)
nuclear charge Z: 73
speed of light c (atomic units): 137.035999
number of s Gaussians: 34; ratio of exponents: 2
smallest exponent (bohr^-2): 100.0
largest exponent (bohr^-2): 8.590e+11
nonrelativistic energy, basis: -2664.5000
Dirac energy, closed formula: -2886.3133
Dirac energy, basis: -2886.3133
DKH1: energy -2984.0818, minus Dirac (basis) -97.7685
DKH2: energy -2881.0198, minus Dirac (basis) +5.2935
DKH3: energy -2886.8500, minus Dirac (basis) -0.5368
DKH4: energy -2886.0717, minus Dirac (basis) +0.2416
DKH4 without W2 part: energy -2887.6389, minus Dirac (basis) -1.3256
<w w^T> in DKH2 state (dimensionless): 0.001113
<w b w^T>: -25.3021
-<(w w^T a + a w w^T)/2>: 19.4867
<E3> from double commutator: -5.8154
<E3> from sampled transformation: -5.8154
mean of b in the state w^T psi: -22732.17
weighted mean of a, <w w^T a>/<w w^T>: -17507.44
DKH3 minus DKH2: -5.8303 hartree = -158.65 eV
```
